# Valley splitting of a silicon dot bisected by an interface step: verification in Python

```python
"""
Result under test: a monatomic step (height a/4) at a silicon (001) interface
that bisects the density of a quantum dot reduces the valley splitting to
|cos(phi/2)| = 0.233 of its flat value, phi = 2*k0*a/4 = 0.85*pi.
For a density fraction p on one terrace: ratio = |p + (1-p)*exp(i*phi)|.
Symbols: a lattice constant, k0 = kappa*2*pi/a valley position, layer = a/4,
field = vertical electric field, hw = lateral harmonic level spacing.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros
from scipy import constants as const

# ---------- inputs (silicon dot under an oxide, low vertical field) ----------
a = 0.5431
kappa = 0.85
m_long, m_trans = 0.916, 0.19
field_MV_cm = 0.05
hw = 2.0e-3
barrier = 3.0
temperature = 0.1

layer = a / 4
phi = 2 * (kappa * 2 * np.pi / a) * layer
hb2 = const.hbar**2 / const.m_e / const.e * 1e18      # hbar^2/m0, eV nm^2
eF = field_MV_cm * 0.1                               # eV per nm
step_energy = eF * layer


def ratio_formula(p, phase):
    return abs(p + (1 - p) * np.exp(1j * phase))


target = ratio_formula(0.5, phi)

# ---------- silicon Bloch states from an empirical pseudopotential ----------
ry_unit = (2 * np.pi / (a * 1e-9 / const.value("Bohr radius")))**2
form_factors = {3: -0.21, 8: 0.04, 11: 0.08}          # Ry, Cohen-Bergstresser


def plane_wave_basis(cut):
    r = range(-7, 8)
    G = np.array([(i, j, k) for i in r for j in r for k in r
                  if i % 2 == j % 2 == k % 2 and i*i + j*j + k*k <= cut])
    diff = G[:, None, :] - G[None, :, :]
    size2 = (diff**2).sum(axis=2)
    V = np.zeros(size2.shape, complex)
    structure = (1 + np.exp(-0.5j * np.pi * diff.sum(axis=2))) / 2
    for g2, value in form_factors.items():
        V += np.where(size2 == g2, value, 0.0) * structure
    return G, V


def bands(kz, basis):
    G, V = basis
    q = G + np.array([0.0, 0.0, kz])
    return np.linalg.eigh(V + np.diag(ry_unit * (q**2).sum(axis=1)))


def screw_eigenvalue(kz, basis):
    """Expectation of (90 degree rotation about z, then shift (a/4)(1,1,1))."""
    G = basis[0]
    c = bands(kz, basis)[1][:, 4]
    where = {tuple(g): i for i, g in enumerate(G.tolist())}
    moved = np.zeros(len(c), complex)
    for i, (gx, gy, gz) in enumerate(G.tolist()):
        total = -gy + gx + gz + kz
        moved[where[(-gy, gx, gz)]] = c[i] * np.exp(-0.5j * np.pi * total)
    return np.vdot(c, moved)


def band_minimum(basis):
    return minimize_scalar(lambda k: bands(k, basis)[0][4],
                           bounds=(0.6, 0.99), method="bounded",
                           options={"xatol": 1e-5}).x


basis_small, basis_large = plane_wave_basis(24), plane_wave_basis(36)
lam_plus = screw_eigenvalue(kappa, basis_small)
lam_minus = screw_eigenvalue(-kappa, basis_small)
phase_bloch = np.angle(lam_minus * np.conj(lam_plus))
assert abs(abs(lam_plus) - 1) < 1e-8 and abs(abs(lam_minus) - 1) < 1e-8
assert abs(phase_bloch - phi) < 1e-7
kmin_small, kmin_large = band_minimum(basis_small), band_minimum(basis_large)
assert abs(kmin_large - kappa) < 0.07      # local pseudopotential accuracy
assert abs(kmin_large - kmin_small) < 0.02

# ---------- chain of atomic layers with the silicon valley and mass ----------
theta0 = kappa * np.pi / 2
hop2 = hb2 / m_long / (8 * np.sin(theta0)**2 * layer**2)
hop1 = -4 * hop2 * np.cos(theta0)


def dispersion(theta):
    return 2 * hop1 * np.cos(theta) + 2 * hop2 * np.cos(2 * theta)


scan = np.linspace(0, np.pi, 20001)
assert abs(scan[np.argmin(dispersion(scan))] - theta0) < 2e-4
e = 1e-3
curvature = (dispersion(theta0 + e) + dispersion(theta0 - e)
             - 2 * dispersion(theta0)) / e**2
assert abs(hb2 / (curvature * layer**2) / m_long - 1) < 1e-4
bottom = dispersion(theta0)

n = np.arange(-8, 112)
nz = len(n)
chain = sp.diags([hop2, hop1, hop1, hop2], [-2, -1, 1, 2], shape=(nz, nz))
flat_levels = np.linalg.eigvalsh(
    chain.toarray() + np.diag(eF * layer * n + barrier * (n < 0)))
flat_split = flat_levels[1] - flat_levels[0]
airy_root = -ai_zeros(1)[0][0]


def triangular_level(mass):
    return airy_root * (hb2 / (2 * mass))**(1 / 3) * eF**(2 / 3)


vertical_energy = flat_levels[:2].mean() - bottom
assert abs(vertical_energy / triangular_level(m_long) - 1) < 0.08


# ---------- full two-dimensional lattice with a real step at x = 0 ----------
def lateral_grid(h, half=60.0):
    nx = int(round(2 * half / h))
    x = (np.arange(nx) + 0.5) * h - half
    t = hb2 / (2 * m_trans * h**2)
    kinetic = sp.diags([-t, 2 * t, -t], [-1, 0, 1], shape=(nx, nx))
    return x, kinetic


def trap(x, centre):
    return 0.5 * hw**2 * m_trans / hb2 * (x - centre)**2


def stepped_dot(centre, layers=1, h=1.5):
    """Lowest levels and the density fraction on the left terrace."""
    x, kinetic = lateral_grid(h)
    wall = np.where(x < 0, 0, layers)
    pot = (trap(x, centre)[:, None] + eF * layer * n[None, :]
           + barrier * (n[None, :] < wall[:, None]))
    H = (sp.kron(kinetic, sp.identity(nz)) + sp.kron(sp.identity(len(x)), chain)
         + sp.diags(pot.ravel())).tocsc()
    start = np.random.default_rng(1).random(H.shape[0])
    E, psi = eigsh(H, k=4, sigma=flat_levels[0] - 5e-4, which="LM", v0=start)
    order = np.argsort(E)
    E, psi = E[order], psi[:, order[:2]]
    density = (psi**2).reshape(len(x), nz, 2).sum(axis=1).mean(axis=1)
    return E, density[x < 0].sum()


def bisecting_centre(layers):
    return brentq(lambda c: stepped_dot(c, layers)[1] - 0.5, -2, 20, xtol=0.02)


centre1 = bisecting_centre(1)
E1, p1 = stepped_dot(centre1)
split1 = E1[1] - E1[0]
ratio1 = split1 / flat_split
assert abs(p1 - 0.5) < 2e-3
# tolerance: lateral mesh error, finite valley coupling, lattice detail at step
assert abs(ratio1 - target) < 0.025
E_fine, p_fine = stepped_dot(centre1, h=0.75)
ratio_fine = (E_fine[1] - E_fine[0]) / flat_split
assert abs(ratio_fine - ratio1) < 0.01

centre2 = bisecting_centre(2)
E2, p2 = stepped_dot(centre2, 2)
ratio2 = (E2[1] - E2[0]) / flat_split
target2 = ratio_formula(0.5, 2 * phi)
assert abs(ratio2 - target2) < 0.04

table = []
for c in (-10.0, 0.0, 12.0):
    Ec, pc = stepped_dot(c)
    table.append((c, pc, (Ec[1] - Ec[0]) / flat_split, ratio_formula(pc, phi)))
    assert abs(table[-1][2] - table[-1][3]) < 0.06    # same error sources

# ---------- two-component lateral model: weak limit and correction ----------
x, kinetic = lateral_grid(0.75)
kinetic = kinetic.toarray()


def orbitals(centre):
    return np.linalg.eigh(kinetic + np.diag(trap(x, centre)
                                            + step_energy * (x > 0)))


centre_lat = brentq(lambda c: (orbitals(c)[1][x < 0, 0]**2).sum() - 0.5, -2, 20)
E_orb, f_orb = orbitals(centre_lat)


def two_component_ratio(delta):
    h0 = kinetic + np.diag(trap(x, centre_lat) + step_energy * (x > 0))
    coupling = np.diag(delta * np.exp(1j * phi * (x > 0)))
    levels = np.linalg.eigvalsh(np.block([[h0, coupling],
                                          [coupling.conj(), h0]]))
    return (levels[1] - levels[0]) / (2 * delta)


delta0 = flat_split / 2
ratio_weak = two_component_ratio(delta0 / 20)
ratio_mixed = two_component_ratio(delta0)
assert abs(ratio_weak - target) < 5e-4
sign_elements = f_orb[:, 1:].T @ (np.sign(x) * f_orb[:, 0])
mixing_sum = np.sum(sign_elements**2 / (E_orb[1:] - E_orb[0])**2)
correction = 2 * (delta0 * np.sin(phi / 2))**2 * mixing_sum
ratio_third = target * (1 - correction)
assert abs(ratio_mixed - ratio_third) < 0.004

# ---------- sizes of effects left out ----------
kT = const.k * temperature / const.e
inplane_gap = triangular_level(m_trans) - triangular_level(m_long)
oxide_field = field_MV_cm * 11.7 / 3.9
oxide_nm, oxide_mass = 10.0, 0.4
log_tunnel = -2 * np.sqrt(2 * oxide_mass * barrier / hb2) * oxide_nm / np.log(10)
tilt_deg = 0.1
terrace = layer / np.tan(np.radians(tilt_deg))
dot_length = np.sqrt(hb2 / m_trans / hw)

# ---------- printed numbers ----------
print(f"lattice constant (input)              {a:.4f} nm")
print(f"step height a/4                       {layer:.4f} nm")
print(f"valley position k0 (input)            {kappa:.2f} x 2pi/a")
print(f"masses long., trans. (input)          {m_long}, {m_trans} m0")
print(f"vertical field (input)                {field_MV_cm} MV/cm")
print(f"lateral level spacing (input)         {hw*1e3:.2f} meV")
print(f"oxide barrier (input)                 {barrier:.1f} eV")
print(f"lateral length sqrt(hbar/(m w))       {dot_length:.2f} nm")
print(f"phase between terraces, formula       {phi/np.pi:.4f} pi")
print(f"phase from silicon Bloch states       {phase_bloch/np.pi:.4f} pi")
print(f"ratio for bisected dot, formula       {target:.4f}")
print(f"pseudopotential band minimum          {kmin_large:.4f} x 2pi/a")
print(f"  shift, cutoff G^2 24 -> 36          {kmin_large-kmin_small:+.4f}")
print(f"  ratio for that minimum              {np.cos(np.pi*kmin_large/2):.4f}")
print(f"ratio for k0 = 0.83                   {np.cos(np.pi*0.83/2):.4f}")
print(f"ratio for k0 = 0.87                   {np.cos(np.pi*0.87/2):.4f}")
print(f"layer hoppings, first and second      {hop1:.4f}, {hop2:.4f} eV")
print(f"vertical energy, lattice              {vertical_energy*1e3:.2f} meV")
print(f"vertical energy, triangular well      "
      f"{triangular_level(m_long)*1e3:.2f} meV")
print(f"flat valley splitting, lattice        {flat_split*1e3:.4f} meV")
print(f"stepped splitting, formula            {target*flat_split*1e3:.4f} meV")
print(f"stepped splitting, lattice            {split1*1e3:.4f} meV")
print(f"ratio, lattice, bisected              {ratio1:.4f}")
print(f"  left fraction of density            {p1:.4f}")
print(f"  dot centre needed                   {centre1:.2f} nm from step")
print(f"  ratio shift, mesh 1.5 -> 0.75 nm    {ratio_fine-ratio1:+.4f}")
print(f"  left fraction on fine mesh          {p_fine:.4f}")
print(f"  next orbital above ground           {(E1[2]-E1[0])*1e3:.3f} meV")
print(f"two-layer step: formula, lattice      {target2:.4f}, {ratio2:.4f}")
print(f"  dot centre needed                   {centre2:.2f} nm from step")
for c, pc, r_lat, r_for in table:
    print(f"centre {c:+.0f} nm: left fraction {pc:.4f}, "
          f"ratio lattice {r_lat:.4f}, formula {r_for:.4f}")
print(f"lateral model, coupling / 20: ratio   {ratio_weak:.5f}")
print(f"lateral model, full coupling: ratio   {ratio_mixed:.4f}")
print(f"third-order estimate: ratio           {ratio_third:.4f}")
print(f"third-order relative reduction        {correction*100:.2f} percent")
print(f"terrace energy difference e F a/4     {step_energy*1e3:.4f} meV")
print(f"thermal energy at {temperature} K              {kT*1e3:.4f} meV")
print(f"in-plane valleys lie higher by        {inplane_gap*1e3:.1f} meV")
print(f"oxide field                           {oxide_field:.2f} MV/cm")
print(f"log10 tunnelling factor, 10 nm oxide  {log_tunnel:.0f}")
print(f"step spacing at {tilt_deg} degree tilt        {terrace:.1f} nm")
print("checks complete")
```

It prints:

```
lattice constant (input)              0.5431 nm
step height a/4                       0.1358 nm
valley position k0 (input)            0.85 x 2pi/a
masses long., trans. (input)          0.916, 0.19 m0
vertical field (input)                0.05 MV/cm
lateral level spacing (input)         2.00 meV
oxide barrier (input)                 3.0 eV
lateral length sqrt(hbar/(m w))       14.16 nm
phase between terraces, formula       0.8500 pi
phase from silicon Bloch states       0.8500 pi
ratio for bisected dot, formula       0.2334
pseudopotential band minimum          0.8536 x 2pi/a
  shift, cutoff G^2 24 -> 36          +0.0008
  ratio for that minimum              0.2279
ratio for k0 = 0.83                   0.2639
ratio for k0 = 0.87                   0.2028
layer hoppings, first and second      -0.5571, 0.5966 eV
vertical energy, lattice              22.42 meV
vertical energy, triangular well      23.69 meV
flat valley splitting, lattice        0.6984 meV
stepped splitting, formula            0.1630 meV
stepped splitting, lattice            0.1604 meV
ratio, lattice, bisected              0.2297
  left fraction of density            0.5000
  dot centre needed                   2.95 nm from step
  ratio shift, mesh 1.5 -> 0.75 nm    +0.0014
  left fraction on fine mesh          0.4998
  next orbital above ground           2.014 meV
two-layer step: formula, lattice      0.8910, 0.8815
  dot centre needed                   5.86 nm from step
centre -10 nm: left fraction 0.8786, ratio lattice 0.7624, formula 0.7724
centre +0 nm: left fraction 0.6072, ratio lattice 0.2909, formula 0.3129
centre +12 nm: left fraction 0.1737, ratio lattice 0.7122, formula 0.6761
lateral model, coupling / 20: ratio   0.23342
lateral model, full coupling: ratio   0.2249
third-order estimate: ratio           0.2245
third-order relative reduction        3.82 percent
terrace energy difference e F a/4     0.6789 meV
thermal energy at 0.1 K              0.0086 meV
in-plane valleys lie higher by        16.3 meV
oxide field                           0.15 MV/cm
log10 tunnelling factor, 10 nm oxide  -49
step spacing at 0.1 degree tilt        77.8 nm
checks complete
```
